# Exact barrier of a tilted cosine and its quadratic field correction: a program that tests the result

```python
# Result under test: an ion in U(x) = (E0/2)(1 - cos(2 pi x/a)) - F x
# has the forward barrier B = E0 [sqrt(1-f^2) - f arccos f],
# f = F a/(pi E0), 0 <= f <= 1. Relative to the linear law E0 - F a/2
# the correction delta is positive and starts as F^2 a^2/(2 pi^2 E0).
# E0: zero-field barrier (eV), a: period (angstrom), F: force (eV/angstrom),
# z: charge number, M: moving mass, T: temperature.
import numpy as np
from scipy import constants as const
from scipy.integrate import trapezoid
from scipy.optimize import brentq

E0, a, z = 1.0, 3.0, 2
mass_u, T, T_hot, field = 16.0, 300.0, 600.0, 3.0
k = 2*np.pi/a
kB = const.k/const.e                       # eV/K
kT = kB*T
MVCM = 1e8*const.angstrom                  # V/angstrom per MV/cm
M = mass_u*const.atomic_mass


def cosine(x):
    return 0.5*E0*(1 - np.cos(k*x))


def cosine_slope(x):
    return 0.5*E0*k*np.sin(k*x)


def stationary(F, slope, well, saddle):
    """Minimum and saddle of shape(x) - F x inside phase brackets."""
    def total(x):
        return slope(x) - F
    xm = brentq(total, well[0]/k, well[1]/k, xtol=1e-14)
    xs = brentq(total, saddle[0]/k, saddle[1]/k, xtol=1e-14)
    return xm, xs


WELL = (-np.pi/2, np.pi/2)
SADDLE = (np.pi/2, 3*np.pi/2)


def numeric_barrier(F, shape=cosine, slope=cosine_slope,
                    well=WELL, saddle=SADDLE):
    xm, xs = stationary(F, slope, well, saddle)
    return shape(xs) - shape(xm) - F*(xs - xm)


def exact_barrier(F):
    f = F*a/(np.pi*E0)
    return E0*(np.sqrt(1 - f*f) - f*np.arccos(f))


def correction(F):
    f = F*a/(np.pi*E0)
    return E0*(np.sqrt(1 - f*f) + f*np.arcsin(f) - 1)


def quadratic(F):
    return F**2*a**2/(2*np.pi**2*E0)


F_crit = np.pi*E0/a

# Barrier from a direct search of the energy on a grid, and from roots.
low = np.linspace(-a/4, a/4, 200001)
high = np.linspace(a/4, 3*a/4, 200001)
for f in (0.05, 0.3, 0.6, 0.95):
    F = f*F_crit
    searched = np.max(cosine(high) - F*high) - np.min(cosine(low) - F*low)
    assert abs(searched - exact_barrier(F)) < 1e-8
    assert abs(numeric_barrier(F) - exact_barrier(F)) < 1e-12

# Sign, split into linear part and correction, and leading coefficients.
for f in np.linspace(0.02, 0.98, 49):
    F = f*F_crit
    excess = numeric_barrier(F) - (E0 - F*a/2)
    assert excess > 0
    assert abs(excess - correction(F)) < 1e-12
F = 0.01*F_crit
excess = numeric_barrier(F) - E0 + F*a/2
assert abs(excess/quadratic(F) - 1) < 2e-5
F = 0.05*F_crit
rest = numeric_barrier(F) - E0 + F*a/2 - quadratic(F)
assert abs(rest/(E0*0.05**4/24) - 1) < 2e-3

# Slope of the barrier equals minus the distance from well to saddle.
for f in (0.1, 0.5, 0.8):
    F, h = f*F_crit, 1e-5
    slope_fd = (numeric_barrier(F + h) - numeric_barrier(F - h))/(2*h)
    xm, xs = stationary(F, cosine_slope, WELL, SADDLE)
    assert abs(slope_fd + (xs - xm)) < 1e-7
    assert abs(slope_fd + a*np.arccos(f)/np.pi) < 1e-7
    # Reverse barrier, over the saddle one period to the left.
    left = np.linspace(-3*a/4, -a/4, 200001)
    reverse = np.max(cosine(left) - F*left) - (cosine(xm) - F*xm)
    assert abs(reverse - numeric_barrier(F) - F*a) < 1e-8

# Vanishing barrier near the critical force, and no well above it.
gap = 1e-4
near = numeric_barrier((1 - gap)*F_crit)
assert abs(near/(2*np.sqrt(2)/3*E0*gap**1.5) - 1) < 1e-4
period = np.linspace(0, a, 20001)
assert np.all(cosine_slope(period) - 1.001*F_crit < 0)
assert np.any(cosine_slope(period) - 0.999*F_crit > 0)


# Curvature origin of the quadratic term, on an asymmetric potential.
def skew(x):
    return cosine(x) + 0.05*E0*(1 - np.cos(2*k*x) + np.sin(2*k*x))


def skew_slope(x):
    return cosine_slope(x) + 0.1*E0*k*(np.sin(2*k*x) + np.cos(2*k*x))


brackets = ((-1.0, 1.0), (2.3, 4.5))
h = 1e-3
values = [numeric_barrier(s*h, skew, skew_slope, *brackets)
          for s in (-1, 0, 1)]
second = (values[0] - 2*values[1] + values[2])/h**2
xm, xs = stationary(0.0, skew_slope, *brackets)
d = 1e-5
curv_m = (skew_slope(xm + d) - skew_slope(xm - d))/(2*d)
curv_s = -(skew_slope(xs + d) - skew_slope(xs - d))/(2*d)
assert abs(curv_m/curv_s - 1) > 0.2
assert abs(second/(1/curv_m + 1/curv_s) - 1) < 1e-3

# Harmonic attempt frequency and drift law.
curvature = 2*np.pi**2*E0/a**2             # eV/angstrom^2
fd_curv = (cosine_slope(d) - cosine_slope(-d))/(2*d)
assert abs(fd_curv/curvature - 1) < 1e-8
omega = np.sqrt(curvature*const.e/const.angstrom**2/M)
nu0 = omega/(2*np.pi)


def net_rate(F, temp):
    f, th = F/F_crit, kB*temp
    return (2*nu0*(1 - f*f)**0.25*np.exp(-(E0 + correction(F))/th)
            * np.sinh(F*a/(2*th)))


def full_well_rate(F, temp):
    """Classical flux over both saddles divided by the full well integral."""
    th = kB*temp
    xm, xs = stationary(F, cosine_slope, WELL, SADDLE)
    x = np.linspace(xs - a, xs, 40001)
    energy = cosine(x) - F*x - (cosine(xm) - F*xm)
    well = trapezoid(np.exp(-energy/th), x)*const.angstrom
    speed = np.sqrt(const.k*temp/(2*np.pi*M))
    return speed*(np.exp(-energy[-1]/th) - np.exp(-energy[0]/th))/well


# Anharmonicity of the well is of order kT/E0, hence the tolerances.
for f in (0.02, 0.06, 0.3):
    ratio = full_well_rate(f*F_crit, T)/net_rate(f*F_crit, T)
    assert abs(ratio - 1) < 0.02
assert np.exp(-correction(0.3*F_crit)/kT) < 0.25
F = z*field*MVCM
rate_ratio = full_well_rate(F, T)/net_rate(F, T)
hot_ratio = full_well_rate(F, T_hot)/net_rate(F, T_hot)
assert abs(hot_ratio - 1) < 0.03

# Zero-point motion and tunnelling for a parabolic well and barrier.
u = const.hbar*omega/(const.k*T)
y = np.linspace(-30, 50, 80001)
transmission = trapezoid(np.exp(-y)/(1 + np.exp(-2*np.pi*y/u)), y)
levels = np.sum(np.exp(-u*(np.arange(400) + 0.5)))
quantum = transmission/(u*levels)
assert abs(quantum/(np.sinh(u/2)/np.sin(u/2)) - 1) < 1e-5

# Example numbers and sizes of neglected effects.
B, linear, delta = exact_barrier(F), E0 - F*a/2, correction(F)
F_kT = brentq(lambda q: correction(q) - kT, 1e-6, 0.99*F_crit)
F_zero = 2*E0/a
breakdown, eps, d_alpha, shift, heating = 5.0, 20.0, 1.0, 0.1, 10.0
lorentz = (eps + 2)/3
coulomb = const.e/(4*np.pi*const.epsilon_0)/const.angstrom  # eV angstrom
polar = 0.5*d_alpha*(field*MVCM)**2/coulomb
polar_local = polar*lorentz**2
heat_factor = np.exp(B/kB*(1/T - 1/(T + heating)))
hide_rise = T*(B/linear - 1)
assert abs(B/(kB*(T + hide_rise)) - linear/kT) < 1e-9
hartree = const.physical_constants['Hartree energy in eV'][0]

print(f"zero-field barrier E0 = {E0:.2f} eV")
print(f"period a = {a:.2f} angstrom; charge number z = {z}")
print(f"moving mass = {mass_u:.1f} u; temperature = {T:.0f} K")
print(f"field = {field:.1f} MV/cm; force F = {F:.4f} eV/angstrom")
print(f"reduced force f = {F/F_crit:.5f}")
print(f"work per period F a = {F*a:.4f} eV")
print(f"linear barrier = {linear:.6f} eV")
print(f"exact barrier = {B:.6f} eV = {B/hartree:.6f} hartree")
print(f"exact correction delta = {delta:.6f} eV")
print(f"quadratic term = {quadratic(F):.6f} eV")
print(f"delta minus quadratic term = {delta-quadratic(F):.2e} eV")
print(f"reverse barrier = {B+F*a:.6f} eV")
print(f"well-saddle distance = {a*np.arccos(F/F_crit)/np.pi:.4f} angstrom")
print(f"thermal energy kT = {kT:.5f} eV")
print(f"delta/kT = {delta/kT:.4f}")
print(f"rate factor exp(-delta/kT) = {np.exp(-delta/kT):.4f}")
print(f"curvature = {curvature:.4f} eV/angstrom^2")
print(f"attempt frequency = {nu0:.3e} 1/s")
print(f"prefactor (1-f^2)^(1/4) = {(1-(F/F_crit)**2)**0.25:.5f}")
print(f"net hop rate at {T:.0f} K = {net_rate(F, T):.3e} 1/s")
print(f"net hop rate at {T_hot:.0f} K = {net_rate(F, T_hot):.3e} 1/s")
print(f"full-well/harmonic rate, {T:.0f} K = {rate_ratio:.4f}")
print(f"full-well/harmonic rate, {T_hot:.0f} K = {hot_ratio:.4f}")
print("field (MV/cm), exact B (eV), delta (eV), exp(-delta/kT):")
for e_field in (1.0, 2.0, 3.0, 4.0, 5.0):
    q = z*e_field*MVCM
    print(f"  {e_field:.1f}  {exact_barrier(q):.6f}  {correction(q):.6f}"
          f"  {np.exp(-correction(q)/kT):.4f}")
print(f"field where delta = kT: {F_kT/(z*MVCM):.2f} MV/cm")
print(f"field where linear law gives zero: {F_zero/(z*MVCM):.2f} MV/cm")
print(f"exact barrier at that field = {exact_barrier(F_zero):.4f} eV")
print(f"critical field = {F_crit/(z*MVCM):.2f} MV/cm")
print("Neglected effects, from rough or trial inputs:")
print(f"rough breakdown field = {breakdown:.1f} MV/cm")
print(f"field/breakdown field = {field/breakdown:.2f}")
print(f"rate factor for {heating:.0f} K heating = {heat_factor:.3f}")
print(f"temperature rise that offsets delta at this field = {hide_rise:.3f} K")
print(f"trial saddle shift = {shift:.2f} angstrom")
print(f"barrier change from that shift = {F*shift:.4f} eV")
print(f"hbar omega/kT = {u:.4f}")
print(f"zero-point and tunnelling rate factor = {quantum:.4f}")
print(f"rough permittivity = {eps:.0f}; Lorentz factor = {lorentz:.3f}")
print(f"trial polarizability difference = {d_alpha:.1f} angstrom^3")
print(f"its energy, macroscopic field = {polar:.2e} eV")
print(f"its energy, Lorentz field = {polar_local:.6f} eV")
print(f"that energy/delta = {polar_local/delta:.3f}")
print(f"barrier if whole force is enhanced = "
      f"{exact_barrier(lorentz*F):.4f} eV")
print("verified")
```

Output:

```
zero-field barrier E0 = 1.00 eV
period a = 3.00 angstrom; charge number z = 2
moving mass = 16.0 u; temperature = 300 K
field = 3.0 MV/cm; force F = 0.0600 eV/angstrom
reduced force f = 0.05730
work per period F a = 0.1800 eV
linear barrier = 0.910000 eV
exact barrier = 0.911642 eV = 0.033502 hartree
exact correction delta = 0.001642 eV
quadratic term = 0.001641 eV
delta minus quadratic term = 4.49e-07 eV
reverse barrier = 1.091642 eV
well-saddle distance = 1.4453 angstrom
thermal energy kT = 0.02585 eV
delta/kT = 0.0635
rate factor exp(-delta/kT) = 0.9385
curvature = 2.1932 eV/angstrom^2
attempt frequency = 5.788e+12 1/s
prefactor (1-f^2)^(1/4) = 0.99918
net hop rate at 300 K = 2.798e-03 1/s
net hop rate at 600 K = 1.234e+05 1/s
full-well/harmonic rate, 300 K = 0.9933
full-well/harmonic rate, 600 K = 0.9863
field (MV/cm), exact B (eV), delta (eV), exp(-delta/kT):
  1.0  0.970182  0.000182  0.9930
  2.0  0.940730  0.000730  0.9722
  3.0  0.911642  0.001642  0.9385
  4.0  0.882919  0.002919  0.8932
  5.0  0.854563  0.004563  0.8382
field where delta = kT: 11.88 MV/cm
field where linear law gives zero: 33.33 MV/cm
exact barrier at that field = 0.2105 eV
critical field = 52.36 MV/cm
Neglected effects, from rough or trial inputs:
rough breakdown field = 5.0 MV/cm
field/breakdown field = 0.60
rate factor for 10 K heating = 3.119
temperature rise that offsets delta at this field = 0.541 K
trial saddle shift = 0.10 angstrom
barrier change from that shift = 0.0060 eV
hbar omega/kT = 0.9259
zero-point and tunnelling rate factor = 1.0741
rough permittivity = 20; Lorentz factor = 7.333
trial polarizability difference = 1.0 angstrom^3
its energy, macroscopic field = 3.13e-05 eV
its energy, Lorentz field = 0.001681 eV
that energy/delta = 1.024
barrier if whole force is enhanced = 0.4296 eV
verified
```
